# Rytov's Folded Acoustic Phonons and the First Raman Doublet of a Superlattice: a numerical check

```python
# Folded longitudinal acoustic phonons of a periodic elastic bilayer.
# Result under test (Rytov):
#   cos(qD) = cos(w t1) cos(w t2) - (Z1/Z2 + Z2/Z1)/2 * sin(w t1) sin(w t2)
# and the first doublet near W0 = 2 pi/t, for small contrast and small q:
#   w = W0 + e^2 (t1-t2) sin(2a)/(4 t^2) +- sqrt((v q)^2 + (e sin(a)/t)^2)
# w: angular frequency (rad/ps), q: Bloch wavenumber (1/nm), D = d1 + d2: period (nm),
# t1 = d1/v1, t2 = d2/v2, t = t1 + t2: transit times (ps), v = D/t (nm/ps = km/s),
# Z = density * speed (10^6 kg m^-2 s^-1), e = |Z1-Z2|/sqrt(Z1 Z2), a = 2 pi t1/t.
# A layer is the tuple (density in g/cm^3, speed in nm/ps, thickness in nm).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

TO_CM = 1e12 / (2 * np.pi * const.c * 100)   # rad/ps -> cm^-1
TO_THZ = 1 / (2 * np.pi)                     # rad/ps -> THz


def half_trace(phase1, phase2, ratio):
    return (np.cos(phase1) * np.cos(phase2)
            - 0.5 * (ratio + 1 / ratio) * np.sin(phase1) * np.sin(phase2))


def stack_data(layers):
    (r1, v1, d1), (r2, v2, d2) = layers
    return r1 * v1, r2 * v2, d1 / v1, d2 / v2, d1 + d2


def rytov(layers, w):
    z1, z2, t1, t2, _ = stack_data(layers)
    return half_trace(w * t1, w * t2, z1 / z2)


def doublet(layers, q):
    """Two roots of the Rytov equation around the first folded zone centre."""
    _, _, t1, t2, period = stack_data(layers)
    grid = np.linspace(0.6, 1.4, 4001) * 2 * np.pi / (t1 + t2)

    def mismatch(w):
        return np.cos(q * period) - rytov(layers, w)
    values = mismatch(grid)
    places = np.where(values[:-1] * values[1:] < 0)[0]
    assert len(places) == 2
    return np.array([brentq(mismatch, grid[i], grid[i + 1], xtol=1e-14)
                     for i in places])


def expansion(layers, q):
    """W0, centre shift, signed offset of the active q=0 mode, half splitting."""
    z1, z2, t1, t2, period = stack_data(layers)
    t = t1 + t2
    a = 2 * np.pi * t1 / t
    contrast = (z1 - z2) / np.sqrt(z1 * z2)
    shift = contrast**2 * (t1 - t2) * np.sin(2 * a) / (4 * t**2)
    active = contrast * np.sin(a) / t
    return 2 * np.pi / t, shift, active, np.hypot(period / t * q, active)


def element_modes(layers, q, n=40):
    """Bloch modes from quadratic finite elements, using density and stiffness only."""
    size = 4 * n + 1
    stiff = np.zeros((size, size))
    mass = np.zeros((size, size))
    k_unit = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
    m_unit = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
    z = [0.0]
    start = 0
    for rho, speed, thick in layers:
        h = thick / n
        for _ in range(n):
            part = slice(start, start + 3)
            stiff[part, part] += rho * speed**2 / h * k_unit
            mass[part, part] += rho * h * m_unit
            z += [z[-1] + h / 2, z[-1] + h]
            start += 2
    bloch = np.eye(size, size - 1, dtype=complex)
    bloch[-1, 0] = np.exp(1j * q * z[-1])
    w2, vec = eigh(bloch.conj().T @ stiff @ bloch, bloch.conj().T @ mass @ bloch)
    return np.sqrt(np.clip(w2, 0, None)), bloch @ vec, np.array(z)


def raman_strength(u, z, q, n=40):
    """|integral of strain * exp(-iqz) over layer 1|^2 (only layer 1 scatters)."""
    middle = (z[1:] + z[:-1]) / 2
    return abs(np.sum((np.diff(u) * np.exp(-1j * q * middle))[:2 * n]))**2


# Example: rough typical room-temperature values, GaAs/AlAs regime
gaas, alas = (5.3, 4.7, 4.0), (3.8, 5.7, 2.0)
stack = [gaas, alas]
wavelength = 514.5                      # nm
index1, index2 = 4.2 + 0.4j, 3.3 + 0j   # rough complex refractive indices
temperature = 300.0                     # K
monolayer = 0.283                       # nm, rough
z1, z2, t1, t2, D = stack_data(stack)
t = t1 + t2
v = D / t
eps = abs(z1 - z2) / np.sqrt(z1 * z2)
mean_index = np.sqrt((gaas[2] * index1**2 + alas[2] * index2**2) / D)
q_raman = 4 * np.pi * mean_index.real / wavelength
alpha = 4 * np.pi * mean_index.imag / wavelength

# Test: half trace of the period matrix, integrated from the first-order equations
for w in (1.3, 4.9, 8.2):
    period_matrix = np.eye(2)
    for rho, speed, thick in stack:
        generator = np.array([[0, 1 / (rho * speed**2)], [-rho * w**2, 0]])
        period_matrix = expm(generator * thick) @ period_matrix
    assert abs(np.linalg.det(period_matrix) - 1) < 1e-10
    assert abs(np.trace(period_matrix) / 2 - rytov(stack, w)) < 1e-10

# Test: exact factorization at the zone centre (x, y are half phases)
x, y, r = sp.symbols('x y r', positive=True)
left = 1 - sp.cos(2*x)*sp.cos(2*y) + (r + 1/r)/2*sp.sin(2*x)*sp.sin(2*y)
right = 2*(sp.cos(x)*sp.sin(y) + r*sp.sin(x)*sp.cos(y)) \
    * (sp.cos(x)*sp.sin(y) + sp.sin(x)*sp.cos(y)/r)
assert sp.simplify(sp.expand((left - right).rewrite(sp.exp))) == 0

# Test: finite-element modes obey the dispersion on five branches
for q in (0.0, q_raman, 0.3, np.pi / D):
    w_fe = element_modes(stack, q)[0][:5]
    assert np.max(abs(rytov(stack, w_fe) - np.cos(q * D))) < 1e-4
w_fe, u_fe, z_fe = element_modes(stack, q_raman)
lines = doublet(stack, q_raman)
assert np.max(abs(w_fe[1:3] / lines - 1)) < 1e-5


# Test: parity conditions at q = 0 and which mode scatters
def parity_condition(w, za, zb):
    return (zb * np.cos(w * t1 / 2) * np.sin(w * t2 / 2)
            + za * np.sin(w * t1 / 2) * np.cos(w * t2 / 2))


W0, shift, active_offset, half_split = expansion(stack, q_raman)
w_silent = brentq(parity_condition, 0.8 * W0, 1.2 * W0, args=(z1, z2))
w_active = brentq(parity_condition, 0.8 * W0, 1.2 * W0, args=(z2, z1))
w_zero, u_zero, z_zero = element_modes(stack, 0.0)
strength_zero = [raman_strength(u_zero[:, i], z_zero, 0.0) for i in (1, 2)]
i_active = 1 + int(np.argmax(strength_zero))
assert min(strength_zero) < 1e-8 * max(strength_zero)
assert abs(w_zero[i_active] / w_active - 1) < 1e-5
assert abs(w_zero[3 - i_active] / w_silent - 1) < 1e-5
assert abs(w_active - (W0 + shift + active_offset)) < eps**3 / t
assert abs(w_silent - (W0 + shift - active_offset)) < eps**3 / t


# Test: error of the doublet formula is third order in contrast and q together
def weaker_stack(s):
    return [gaas, (gaas[0] * gaas[1] * np.exp(-s) / alas[1], alas[1], alas[2])]


errors = []
for s in (0.1, 0.05):
    centre, move, _, half = expansion(weaker_stack(s), s / D)
    guess = centre + move + np.array([-half, half])
    errors.append(np.max(abs(doublet(weaker_stack(s), s / D) - guess)))
error_ratio = errors[0] / errors[1]
assert 6.5 < error_ratio < 9.5

# Test: the gap closes for equal transit times
equal_times = [gaas, (alas[0], alas[1], gaas[2] * alas[1] / gaas[1])]
w_equal = element_modes(equal_times, 0.0)[0]
assert abs(w_equal[2] / w_equal[1] - 1) < 1e-5


# Test: two-state share of the scattering strength, at weak contrast
def lower_share(layers, q, thermal):
    w, u, z = element_modes(layers, q)
    strength = np.array([raman_strength(u[:, i], z, q) for i in (1, 2)])
    if thermal:
        energy = const.hbar * w[1:3] * 1e12 / (const.k * temperature)
        strength = strength / w[1:3] / (1 - np.exp(-energy))
    return strength[0] / strength.sum()


weak = weaker_stack(0.02)
_, _, weak_active, weak_half = expansion(weak, 0.02 / D)
weak_share = lower_share(weak, 0.02 / D, False)
weak_predicted = (1 - weak_active / weak_half) / 2
assert abs(weak_share - weak_predicted) < 0.01

# Test: absorption gives a q profile of full width 2 alpha at half maximum
depth = np.linspace(0, 30 / alpha, 60001)
power = [abs(np.trapezoid(np.exp((-alpha + 1j * dq) * depth), depth))**2
         if hasattr(np, 'trapezoid') else
         abs(np.trapz(np.exp((-alpha + 1j * dq) * depth), depth))**2
         for dq in (0.0, alpha)]
assert abs(power[1] / power[0] - 0.5) < 1e-4

# Sizes of neglected effects
width = 2 * alpha * v
chain = v * 2 / monolayer * np.sin(np.pi * monolayer / D) - W0
thicker = [(gaas[0], gaas[1], gaas[2] + monolayer), alas]
layer_error = doublet(thicker, q_raman).mean() - lines.mean()
heating = 50.0                          # K, rough
softening = -5e-5                       # 1/K, rough relative change of sound speed
heat_shift = softening * heating * lines.mean()
optical = np.arccos(half_trace(2 * np.pi * index1.real * gaas[2] / wavelength,
                               2 * np.pi * index2.real * alas[2] / wavelength,
                               index1.real / index2.real)) / D
real_mean = np.sqrt((gaas[2] * index1.real**2 + alas[2] * index2.real**2) / D)
optical_shift = 2 * v * (optical - 2 * np.pi * real_mean / wavelength)
laser_cm = 1e7 / wavelength
photon_shift = -v * q_raman * lines.mean() * TO_CM / (2 * laser_cm)

print(f"GaAs layer: density {gaas[0]} g/cm3, speed {gaas[1]} km/s, {gaas[2]} nm")
print(f"AlAs layer: density {alas[0]} g/cm3, speed {alas[1]} km/s, {alas[2]} nm")
print(f"impedances Z1, Z2 = {z1:.2f}, {z2:.2f} 10^6 kg/(m2 s)")
print(f"impedance contrast e = {eps:.4f}")
print(f"transit times t1, t2, t = {t1:.4f}, {t2:.4f}, {t:.4f} ps")
print(f"period D = {D:.3f} nm, mean speed v = {v:.4f} km/s")
print(f"angle a = 2 pi t1/t = {2*np.pi*t1/t:.4f} rad, sin a = {np.sin(2*np.pi*t1/t):.4f}")
print(f"laser wavelength = {wavelength} nm, temperature = {temperature:.0f} K")
print(f"rough indices: GaAs {index1:.1f}, AlAs {index2:.1f}")
print(f"mean index = {mean_index.real:.4f} + {mean_index.imag:.4f} i")
print(f"backscattering q = {q_raman:.5f} 1/nm, qD/pi = {q_raman*D/np.pi:.4f}")
print(f"folded centre W0 = {W0*TO_CM:.3f} cm^-1 = {W0*TO_THZ:.4f} THz")
print(f"second-order centre shift = {shift*TO_CM:.4f} cm^-1")
print(f"active-mode offset A = {active_offset*TO_CM:.4f} cm^-1")
print(f"q=0 active mode (Rytov) = {w_active*TO_CM:.3f} cm^-1")
print(f"q=0 silent mode (Rytov) = {w_silent*TO_CM:.3f} cm^-1")
print(f"q=0 gap: Rytov {abs(w_active-w_silent)*TO_CM:.4f}, "
      f"formula {2*abs(active_offset)*TO_CM:.4f} cm^-1")
print(f"folding term v q = {v*q_raman*TO_CM:.4f} cm^-1")
print(f"half splitting, formula = {half_split*TO_CM:.4f} cm^-1")
for name, sign, line, fe in (("lower", -1, lines[0], w_fe[1]),
                             ("upper", 1, lines[1], w_fe[2])):
    print(f"{name} line, Rytov = {line*TO_CM:.3f} cm^-1 = {line*TO_THZ:.4f} THz")
    print(f"{name} line, finite elements = {fe*TO_CM:.3f} cm^-1")
    print(f"{name} line, formula = {(W0+shift+sign*half_split)*TO_CM:.3f} cm^-1")
    print(f"{name} line, no contrast = {(W0+sign*v*q_raman)*TO_CM:.3f} cm^-1")
print(f"doublet splitting, Rytov = {(lines[1]-lines[0])*TO_CM:.3f} cm^-1")
print(f"period from doublet centre = {2*np.pi*v/lines.mean():.4f} nm")
print(f"lower-line share, finite elements, Stokes = {lower_share(stack, q_raman, True):.3f}")
print(f"lower-line share, two-state formula, no Stokes factor = {(1-active_offset/half_split)/2:.3f}")
print(f"weak-contrast share: elements {weak_share:.4f}, formula {weak_predicted:.4f}")
print(f"formula error ratio on halving contrast and q = {error_ratio:.2f}")
print(f"absorption coefficient = {alpha*1e7:.3e} 1/cm")
print(f"absorption line width (upper estimate) = {width*TO_CM:.3f} cm^-1")
print(f"monolayer thickness (rough) = {monolayer} nm")
print(f"lattice discreteness shift (rigid molecular layers, overestimate) = {chain*TO_CM:.3f} cm^-1")
print(f"one extra GaAs monolayer per period = {layer_error*TO_CM:.3f} cm^-1")
print(f"rough speed change = {softening:.0e} 1/K, laser heating = {heating:.0f} K")
print(f"heating shift = {heat_shift*TO_CM:.3f} cm^-1")
print(f"layered-optics shift of v q = {optical_shift*TO_CM:.5f} cm^-1")
print(f"photon energy-loss shift of v q at fixed refractive index = {photon_shift*TO_CM:.5f} cm^-1")
print("all tests passed")
```

Printed output:

```
GaAs layer: density 5.3 g/cm3, speed 4.7 km/s, 4.0 nm
AlAs layer: density 3.8 g/cm3, speed 5.7 km/s, 2.0 nm
impedances Z1, Z2 = 24.91, 21.66 10^6 kg/(m2 s)
impedance contrast e = 0.1399
transit times t1, t2, t = 0.8511, 0.3509, 1.2019 ps
period D = 6.000 nm, mean speed v = 4.9919 km/s
angle a = 2 pi t1/t = 4.4490 rad, sin a = -0.9655
laser wavelength = 514.5 nm, temperature = 300 K
rough indices: GaAs 4.2+0.4j, AlAs 3.3+0.0j
mean index = 3.9198 + 0.2857 i
backscattering q = 0.09574 1/nm, qD/pi = 0.1828
folded centre W0 = 27.752 cm^-1 = 0.8320 THz
second-order centre shift = 0.0045 cm^-1
active-mode offset A = -0.5967 cm^-1
q=0 active mode (Rytov) = 27.161 cm^-1
q=0 silent mode (Rytov) = 28.352 cm^-1
q=0 gap: Rytov 1.1909, formula 1.1933 cm^-1
folding term v q = 2.5372 cm^-1
half splitting, formula = 2.6064 cm^-1
lower line, Rytov = 25.154 cm^-1 = 0.7541 THz
lower line, finite elements = 25.154 cm^-1
lower line, formula = 25.150 cm^-1
lower line, no contrast = 25.215 cm^-1
upper line, Rytov = 30.360 cm^-1 = 0.9102 THz
upper line, finite elements = 30.360 cm^-1
upper line, formula = 30.363 cm^-1
upper line, no contrast = 30.289 cm^-1
doublet splitting, Rytov = 5.206 cm^-1
period from doublet centre = 5.9990 nm
lower-line share, finite elements, Stokes = 0.632
lower-line share, two-state formula, no Stokes factor = 0.614
weak-contrast share: elements 0.8454, formula 0.8473
formula error ratio on halving contrast and q = 8.00
absorption coefficient = 6.979e+04 1/cm
absorption line width (upper estimate) = 0.370 cm^-1
monolayer thickness (rough) = 0.283 nm
lattice discreteness shift (rigid molecular layers, overestimate) = -0.101 cm^-1
one extra GaAs monolayer per period = -1.325 cm^-1
rough speed change = -5e-05 1/K, laser heating = 50 K
heating shift = -0.069 cm^-1
layered-optics shift of v q = 0.00008 cm^-1
photon energy-loss shift of v q at fixed refractive index = -0.00181 cm^-1
all tests passed
```
